\section*{Equal transmission through an asymmetric barrier and the origin of polarity-dependent current}

\section{Two directions, one barrier}

\textbf{Q.} I have a capacitor with 1 nm of SiO$_2$ and 3 nm of HfO$_2$ between two identical metal electrodes. The barrier is tall and thin on one side, low and thick on the other. Shouldn't an electron find it easier to cross from one side than from the other?

\textbf{A.} Let us first ask about a single electron energy and a potential that does not change. Take elastic motion along $x$, with band edge $U(x)$, effective mass $m(x)$ and energy $E$ of the motion along $x$. The wave function obeys
\begin{equation}
-\frac{\hbar^2}{2}\frac{d}{dx}\left(\frac{1}{m}\frac{d\psi}{dx}\right)+U\psi=E\psi ,
\label{wave}
\end{equation}
with $\psi$ and $\psi'/m$ continuous everywhere, including at interfaces where $m$ jumps. Let $\psi_1$ and $\psi_2$ be two solutions for the same $U$, $m$ and $E$, and define
\begin{equation}
W=\psi_1\frac{\psi_2'}{m}-\psi_2\frac{\psi_1'}{m}.
\end{equation}
Differentiate. The terms $\psi_1'\psi_2'/m$ cancel, and \eqref{wave} gives $(\psi'/m)'=2(U-E)\psi/\hbar^2$, so
\begin{equation}
W'=\psi_1\left(\frac{\psi_2'}{m}\right)'-\psi_2\left(\frac{\psi_1'}{m}\right)'
=\frac{2(U-E)}{\hbar^2}(\psi_1\psi_2-\psi_2\psi_1)=0 .
\end{equation}
$W$ is also continuous at interfaces, because it contains only continuous quantities. It therefore has the same value in both electrodes. Had the two solutions belonged to different energies or different potentials, the last bracket would not have cancelled.

\textbf{Q.} How does a constant $W$ tell me about transmission?

\textbf{A.} Choose the two solutions to be your two experiments. The barrier occupies $0<x<d$, and the wave can propagate in both electrodes, with wave numbers $k_L,k_R$ and velocities $v_i=\hbar k_i/m_i$. A wave of unit amplitude arriving from the left gives
\begin{equation}
\psi_1=\begin{cases}e^{ik_Lx}+r\,e^{-ik_Lx},&x<0\\ t\,e^{ik_R(x-d)},&x>d\end{cases}
\end{equation}
and one arriving from the right gives
\begin{equation}
\psi_2=\begin{cases}t'e^{-ik_Lx},&x<0\\ e^{-ik_R(x-d)}+r'e^{ik_R(x-d)},&x>d.\end{cases}
\end{equation}
Evaluate $\hbar W$ at each edge:
\begin{align}
x=0:\quad \hbar W&=(1+r)(-iv_Lt')-t'\,iv_L(1-r)=-2iv_Lt',\\
x=d:\quad \hbar W&=t\,iv_R(-1+r')-(1+r')\,iv_Rt=-2iv_Rt .
\end{align}
The reflection amplitudes drop out, leaving $v_Lt'=v_Rt$. Transmission is a ratio of fluxes, and flux is velocity times density, so
\begin{equation}
T_{L\to R}=\frac{v_R}{v_L}|t|^2,\qquad
T_{R\to L}=\frac{v_L}{v_R}|t'|^2=\frac{v_L}{v_R}\frac{v_R^2}{v_L^2}|t|^2=T_{L\to R}.
\label{recip}
\end{equation}
No symmetry of $U$ or $m$ was used.

\textbf{Q.} Surely something must differ between the two journeys.

\textbf{A.} The density inside the barrier does. At zero bias in your stack, with $E$ at the Fermi level, the density at the oxide joint is $1.19\times10^{-6}$ of the incident density for arrival from the SiO$_2$ side, and $3.40\times10^{-9}$ for arrival from the HfO$_2$ side. The first electron has crossed only SiO$_2$ when it reaches the joint; the second has crossed the more strongly attenuating HfO$_2$. Each still has the other layer to cross. Both transmissions are $7.195\times10^{-15}$.

The transmitted densities can differ too. Freeze the profile that belongs to 1 V, with the left electrode higher in energy, and take $E$ at 0.5 eV above the midpoint of the two Fermi levels. The kinetic energies are then 5 eV on the left and 6 eV on the right, so $v_R/v_L=\sqrt{6/5}=1.095$. Scattering gives $|t|^2=1.014\times10^{-12}$ and $|t'|^2=1.217\times10^{-12}$. Equation \eqref{recip} turns both into the same transmission:
\begin{equation}
1.095\times1.014\times10^{-12}\simeq\frac{1.217\times10^{-12}}{1.095}\simeq1.11\times10^{-12}.
\end{equation}
These values come from slicing the barrier into thin steps; direct integration of \eqref{wave} from each side also gives $1.111\times10^{-12}$ both times.

\section{From transmission to current}

\textbf{Q.} I measure current, which adds up many energies. Does the equality survive?

\textbf{A.} We need the current formula. Assume that motion parallel to the layers separates off, with one mass $m_e$, so that transmission depends only on $E$. The electrons arriving from one electrode carry
\begin{equation}
2e\int\frac{d^2k_\parallel}{(2\pi)^2}\int\frac{dk_x}{2\pi}\,v_x\,T f ,
\end{equation}
where 2 counts spin and $f$ is the Fermi function of the total energy. Use $v_xdk_x=dE/\hbar$ and, for parallel energy $E_\parallel=\hbar^2k_\parallel^2/2m_e$, $d^2k_\parallel=2\pi m_e\,dE_\parallel/\hbar^2$. The constants combine into $A=em_e/(2\pi^2\hbar^3)$, and the parallel integral is
\begin{equation}
S(E-\mu)=\int_0^\infty\frac{dE_\parallel}{1+e^{(E+E_\parallel-\mu)/k_BT_e}}
=k_BT_e\ln\left[1+e^{(\mu-E)/k_BT_e}\right],
\end{equation}
with $T_e$ the temperature. Subtracting the two opposite flows gives
\begin{equation}
J=A\int T(E)\left[S(E-\mu_L)-S(E-\mu_R)\right]dE ,
\label{J}
\end{equation}
positive when electrons flow from left to right. A single $T(E)$ may stand in front because of \eqref{recip}.

Now keep $U(x)$ frozen and exchange $\mu_L$ and $\mu_R$. The bracket changes sign and nothing else changes, so $J$ becomes $-J$. For your stack with its zero-bias profile frozen and Fermi levels 1 eV apart, the currents are $+8.48\times10^{-5}$ and $-8.48\times10^{-5}$ A/cm$^2$.

\textbf{Q.} Is there a physical reason why it could not be otherwise?

\textbf{A.} Set $\mu_L=\mu_R$. If the two transmissions differed, \eqref{J} would have to be written with two functions, and in general a current would flow between electrodes in equilibrium. With the frozen 1 V profile and equal Fermi levels, each one-way flow is $9.13\times10^{-6}$ A/cm$^2$ and they cancel. This cancellation constrains an average over energy; the constancy of $W$ gives equality at each energy.

\textbf{Q.} So if $|J|$ depends on polarity, the barrier must have changed shape?

\textbf{A.} Nearly, but ``shape'' needs care. Suppose the profile, including the band bottoms of both electrodes, stays rigid and tied to the left Fermi level, while only the right one moves. Moving it down by 1 eV gives $2.85\times10^{-6}$ A/cm$^2$; moving it up by 1 eV gives $-3.79\times10^{-3}$ A/cm$^2$. The shape never changed, yet the magnitudes differ by a factor of about 1300. These two cases are not an exchange of the same pair of Fermi levels. Seen from the midpoint of the pair, the barrier moved up by 0.5 eV in one case and down by 0.5 eV in the other.

So measure energies from that midpoint. Let $\mu_L=+eV/2$ and $\mu_R=-eV/2$, so that positive $V$ injects electrons through SiO$_2$ first, and let $T_\pm(E)$ be the transmission at bias $\pm V$. Then
\begin{align}
J(V)&=A\int T_+\left[S(E-eV/2)-S(E+eV/2)\right]dE,\\
J(-V)&=A\int T_-\left[S(E+eV/2)-S(E-eV/2)\right]dE,
\end{align}
and their sum is
\begin{equation}
J(V)+J(-V)=A\int(T_+-T_-)\left[S(E-eV/2)-S(E+eV/2)\right]dE .
\label{sum}
\end{equation}
The left side vanishes when the two magnitudes are equal. A polarity dependence therefore requires $T_+\neq T_-$: bias must alter the barrier, by reshaping it or shifting it relative to the midpoint, differently for the two signs.

\textbf{Q.} But bias tilts every barrier. Why isn't every capacitor polarity-dependent?

\textbf{A.} Because in a mirror-symmetric capacitor the profile at $-V$ is the mirror image of that at $+V$. Crossing it from the left is the same problem as crossing the $+V$ profile from the right, and \eqref{recip} says that this transmission is again $T_+$. Hence $T_-=T_+$. For SiO$_2$/HfO$_2$/SiO$_2$ with equal outer layers, the computed ratio $|J(V)/J(-V)|$ at 1 V is 1.000000. Polarity dependence needs both the asymmetry and the change with bias.

\section{How bias acts on the two layers}

\textbf{Q.} Which direction wins in my stack, then?

\textbf{A.} Start with how the voltage divides. Without charge in the insulators, $\varepsilon_iF_i$ is the same in both layers, where $F_i$ is the field and $\varepsilon_i$ the relative permittivity. Layer $i$, of thickness $d_i$, takes the fraction
\begin{equation}
w_i=\frac{d_i/\varepsilon_i}{d_1/\varepsilon_1+d_2/\varepsilon_2},\qquad
w_1=\frac{1/3.9}{1/3.9+3/20}=0.631,\quad w_2=0.369 .
\end{equation}
Layer 1 is SiO$_2$. At $+V$ its band edge is shifted by $eV/2$ at the electrode and by $eV/2-w_1eV$ at the joint. The mean shift is $eV(1-w_1)/2=w_2eV/2$. Layer 2 runs from the joint to a shift of $-eV/2$, with mean $-w_1eV/2$. Thus positive bias raises SiO$_2$ and lowers HfO$_2$ relative to the midpoint; negative bias does the reverse.

For an opaque barrier, the leading dependence is $T\sim\exp(-2\int\kappa\,dx)$ with $\kappa=\sqrt{2m(U-E)}/\hbar$. Take $E=0$, where $U-E$ is the zero-bias barrier height $\phi_i$. Since $d\kappa/dU=\kappa/[2(U-E)]$, a small mean shift $\delta U_i$ changes $\int\kappa\,dx$ in layer $i$ by $s_i\,\delta U_i$, with
\begin{equation}
s_i=\frac{\kappa_id_i}{2\phi_i}.
\end{equation}
At $+V$ the change of $\ln T$ is therefore
\begin{equation}
-2\left(s_1\frac{w_2eV}{2}-s_2\frac{w_1eV}{2}\right)=eV(w_1s_2-w_2s_1).
\end{equation}
At $-V$ it has the opposite sign. Subtracting,
\begin{equation}
\ln\frac{T_+}{T_-}\simeq2eV(w_1s_2-w_2s_1).
\label{law}
\end{equation}
With barriers of 3.7 and 2.1 eV and masses of 0.5 and 0.2 free-electron masses, $s_1=0.942$ and $s_2=2.372$ per eV. The slope is
\begin{equation}
2(0.631\times2.372-0.369\times0.942)\simeq2.30\ \text{per volt}.
\end{equation}
Full scattering at $\pm0.05$ V gives 2.38 per volt; \eqref{law} is 3\% lower, because it keeps only the leading exponential and omits the prefactors. Injection through SiO$_2$ wins.

\textbf{Q.} Could two different layers still show no preference?

\textbf{A.} To this order, yes. Set $w_1s_2=w_2s_1$. The common denominator of the $w_i$ cancels, leaving
\begin{equation}
\frac{d_1}{\varepsilon_1}\frac{\kappa_2d_2}{\phi_2}=\frac{d_2}{\varepsilon_2}\frac{\kappa_1d_1}{\phi_1}
\quad\Longrightarrow\quad
\varepsilon_2\frac{\kappa_2}{\phi_2}=\varepsilon_1\frac{\kappa_1}{\phi_1}.
\end{equation}
Because $\kappa_i\propto\sqrt{m_i\phi_i}$, this means
\begin{equation}
\varepsilon_1\sqrt{m_1/\phi_1}=\varepsilon_2\sqrt{m_2/\phi_2}.
\end{equation}
The thicknesses have dropped out. For your layers the two sides are 1.43 and 6.17, far from balance. If the second permittivity were 4.65 instead of 20, with all else fixed, they would balance. The full slope then falls to 0.07 per volt, and the current ratio at 1 V is 1.11. The prefactors shift the exact balance: the small-bias current shows no preference at a permittivity near 4.5, and this value moves by a few tenths with the thicknesses. When the two products are within about 10\% of each other, the condition does not reliably fix the direction. Away from balance, the favoured injection is through the layer with the smaller product, for two uncharged layers between identical electrodes and at small bias.

\textbf{Q.} I work at 1 V, which is not small. What does the electron meet there?

\textbf{A.} Look from the Fermi level of the emitting electrode, which is at $E=+0.5$ eV for either polarity. At $+1$ V the electron enters through SiO$_2$, where 0.631 eV is dropped. The mean barriers are
\begin{equation}
3.7-\frac{0.631}{2}=3.385\ \text{eV},\qquad
2.1-0.631-\frac{0.369}{2}=1.285\ \text{eV}.
\end{equation}
At $-1$ V it enters through HfO$_2$, where only 0.369 eV is dropped:
\begin{equation}
2.1-\frac{0.369}{2}=1.915\ \text{eV},\qquad
3.7-0.369-\frac{0.631}{2}=3.015\ \text{eV}.
\end{equation}
The exponents $2\int\kappa\,dx$, SiO$_2$ first, are $13.32+15.57=28.89$ at $+1$ V and $12.58+19.02=31.59$ at $-1$ V. Injection through SiO$_2$ loses 0.74 in that layer but gains 3.45 in HfO$_2$. The net gain of 2.70 corresponds to a factor of about 15. Full scattering gives $T_+=1.11\times10^{-12}$ and $T_-=7.07\times10^{-14}$, a ratio of 15.7.

This does not contradict reciprocity. $T_+$ and $T_-$ belong to two different potentials, and each is the same from both sides.

\textbf{Q.} And the currents I should see?

\textbf{A.} Within this model at 300 K:
\begin{center}
\begin{tabular}{cccc}
$V$ (V) & $J(V)$ (A/cm$^2$) & $J(-V)$ (A/cm$^2$) & ratio of magnitudes\\
0.1 & $2.12\times10^{-6}$ & $-1.68\times10^{-6}$ & 1.26\\
0.5 & $2.64\times10^{-5}$ & $-8.05\times10^{-6}$ & 3.28\\
1.0 & $3.25\times10^{-4}$ & $-2.55\times10^{-5}$ & 12.8
\end{tabular}
\end{center}
As $V\to0$ both polarities use the same zero-bias transmission, so the conductances agree and the ratio tends to one. Equation \eqref{law} would give $e^{0.23}=1.26$ at 0.1 V but $e^{2.30}=10$ at 1 V. The law was evaluated at $E=0$, where full scattering at 1 V gives $T_+/T_-=10.8$. Most of the current flows at higher energies, where this ratio is larger. The current ratio of 12.8 is an average of $T_+/T_-$ over energy, weighted by $T_-$ times the bracket in \eqref{sum}. It need not equal the 15.7 found at the emitting Fermi level.

\section{Comparison with a real capacitor}

\textbf{Q.} How much of this should I trust for a TiN/SiO$_2$/HfO$_2$/TiN capacitor?

\textbf{A.} The barriers, masses and permittivities are rough typical values for that system, and the ratio at 1 V is sensitive to them. Changed one at a time, an HfO$_2$ mass of 0.11 or 0.3 gives 6.0 or 25, a barrier of 1.8 or 2.5 eV gives 17 or 9.5, and a permittivity of 16 or 25 gives 8.8 or 18. The electrode Fermi energy of 5 eV and free-electron mass are round model values, and 3 nm of HfO$_2$ is thicker than in strongly scaled logic gates. The fields at 1 V, 6.3 MV/cm in SiO$_2$ and 1.2 MV/cm in HfO$_2$, are about 0.63 and 0.31 of rough breakdown fields of 10 and 4 MV/cm. The assumption that real devices most plainly break is trap-free elastic tunnelling: HfO$_2$ contains traps, and leakage through them can dominate. That contribution is not calculated here, so I cannot say how far it moves the ratio.

Other omissions can be sized one at a time at 1 V, against the ratio of 12.8:
\begin{itemize}
\item At 400 K the currents rise by about 5\%, and the ratio is 12.9.
\item A simple Thomas--Fermi estimate of screening in the electrodes leaves 77\% of the voltage across the insulators. The ratio falls to 7.1.
\item A crude image-force correction, keeping the first image in each electrode and cutting off the divergent potential at $-5.5$ eV, multiplies the currents by 28 and 24, for positive and negative bias. The ratio becomes 14.8. The factors depend on the cut-off: placing it at $E=0$ gives 16 and 14, with ratio 14.4.
\item Conserving parallel momentum with unequal masses multiplies both currents by about 0.24. The ratio becomes 12.4.
\item A two-band dispersion with gaps of 9 and 5.8 eV, using the same masses at the band edge, multiplies the emitter-level transmissions by 96 and 294. Their ratio falls from 15.7 to 5.1.
\end{itemize}
The absolute currents are thus uncertain by orders of magnitude. In the first four estimates the current keeps its preferred direction, though the size of the preference changes. The last estimate refers to the transmission at the emitting Fermi level. At lower energies the two-band ratio is smaller, 2.7 at $E=0$ and 1.6 at $E=-0.5$ eV. The corresponding current, with total energy and parallel momentum conserved, keeps its direction with a ratio of about 3.3. The effects were not otherwise combined.

\textbf{Q.} When would the argument itself fail, rather than the numbers?

\textbf{A.} Equation \eqref{recip} compares two waves at one energy. If an electron loses energy to a phonon or stops in a trap, it no longer has a single $E$ throughout, and this proof does not cover the process. A polarity-dependent current then does not by itself identify a change in elastic transmission.

Unlike electrodes are a different matter. The proof of \eqref{recip} allows different velocities and masses on the two sides. However, a work-function difference tilts the barrier even at zero bias, so the mirror argument no longer applies to a symmetric insulator. A silicon electrode adds band bending that changes with bias. That too is a change in $U(x)$, and it must be included in the profile before the two polarities are compared.

\section*{Computed results}
\begin{verbatim}
random barrier: worst |T_LR/T_RL - 1| = 1.0e-13
SiO2: d=1.0 nm, barrier=3.7 eV, m=0.5, eps=3.9
HfO2: d=3.0 nm, barrier=2.1 eV, m=0.2, eps=20.0
electrode Fermi energy = 5.0 eV, mass = 1, T = 300 K
voltage share SiO2, HfO2 = 0.631, 0.369
fields at 1 V: 6.31, 1.23 MV/cm
rough breakdown fields taken: 10.0, 4.0 MV/cm
field/breakdown: 0.63, 0.31
V=0, E=0: T from left  = 7.19495e-15
V=0, E=0: T from right = 7.19495e-15
density at oxide joint, from left  = 1.19e-06 (incident=1)
density at oxide joint, from right = 3.40e-09 (incident=1)
frozen V=+1 profile, E=0.5 eV: T left  = 1.11109e-12
frozen V=+1 profile, E=0.5 eV: T right = 1.11109e-12
same, direct integration: 1.11108e-12, 1.11108e-12
same, |t|^2 left, right: 1.014e-12, 1.217e-12
equal Fermi levels: one-way flows 9.1313e-06, 9.1313e-06 A/cm2
frozen V=0 profile, +1 V: J = 8.4757e-05 A/cm2
frozen V=0 profile, -1 V: J = -8.4757e-05 A/cm2
only right Fermi level moved -1 eV: J = 2.852e-06 A/cm2
only right Fermi level moved +1 eV: J = -3.791e-03 A/cm2
V=0.1: J+=2.115e-06, J-=-1.680e-06 A/cm2, |J+/J-|=1.259
V=0.5: J+=2.638e-05, J-=-8.045e-06 A/cm2, |J+/J-|=3.279
V=1.0: J+=3.254e-04, J-=-2.545e-05 A/cm2, |J+/J-|=12.788
SiO2/HfO2/SiO2 mirror stack at 1 V: |J+/J-| = 1.000000
V=+1: mean barrier SiO2 3.385, HfO2 1.285 eV
  exponents 13.32 + 15.57 = 28.89, T = 1.111e-12
V=-1: mean barrier SiO2 3.015, HfO2 1.915 eV
  exponents 12.58 + 19.02 = 31.59, T = 7.071e-14
ln(T+/T-) full = 2.754, exponents only = 2.703
sensitivities s SiO2, HfO2 = 0.942, 2.372 1/eV
ln(T+/T-)/V: law 2.297, full 2.375 1/V
balanced second permittivity = 4.646, slope 0.068 1/V
balanced stack at 1 V: |J+/J-| = 1.109
reference |J+/J-| at 1 V = 12.79
400 K: J+ x1.05, J- x1.04, ratio 12.93
screening length 0.060 nm, insulator share of V 0.771
electrode screening: J+ x0.723, J- x1.3, ratio 7.13
image force: J+ x28.4, J- x25.2, ratio 14.45
transverse mass: J+ x0.24, J- x0.247, ratio 12.44
finite gap: T+ x95.9, T- x294
T+/T- at emitter: one band 15.71, two band 5.13
\end{verbatim}
